# Brews' Correction of High-Frequency Capacitance Doping Profiles for Interface-State Stretch-Out: test program

```python
"""
Brews' correction of a high-frequency capacitance doping profile.

Result under test (p-type MOS capacitor in depletion):
    N(W) = N_app * (1 - C_LF/C_ox) / (1 - C_HF/C_ox)
    N_app = 2 / (q eps_s d(C_HF^-2)/dV),  W = eps_s (1/C_HF - 1/C_ox)
C_HF, C_LF : high-frequency and quasi-static capacitance per area
C_ox       : oxide capacitance per area;  V : gate voltage
N_app      : apparent doping;  N : doping;  W : depletion depth
psi        : surface band bending, positive in depletion
Interface states follow the slow sweep but not the ac signal.
The curves come from a numerical Poisson solution with known doping.
Units inside the program: cm, V, F, C, s; energies in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.special import expit

q = const.e
eps0 = const.epsilon_0 / 100.0          # F/cm
temperature = 300.0
VT = const.k * temperature / q
eps_s, eps_ox = 11.7 * eps0, 3.9 * eps0
n_i = 1.0e10                            # rough, silicon near 300 K
t_ox = 20e-7
C_ox = eps_ox / t_ox
N_surface, decay = 4.0e16, 300e-7       # N(x) = N_surface exp(-x/decay)
D_mid, E_scale, half_gap = 3.0e11, 0.30, 0.56

h = 0.25e-7
x = np.arange(0.0, 700e-7 + h / 2, h)


def true_doping(depth):
    return N_surface * np.exp(-depth / decay)


def solve_tridiagonal(diagonal, rhs):
    bands = np.ones((3, diagonal.size))
    bands[1] = diagonal
    return solve_banded((1, 1), bands, rhs)


def poisson_sweep(doping, psi_values):
    """Static solutions and linear responses for a list of band bendings.

    Columns: surface displacement, majority-only capacitance, full static
    semiconductor capacitance, surface potential from midgap, p_s, n_s.
    """
    neutral = -VT * np.arcsinh(doping / (2 * n_i))
    phi = neutral.copy()
    scale = q * h**2 / eps_s
    rows = []
    for psi_value in psi_values:
        phi[0] = neutral[0] + psi_value
        for _ in range(60):
            p, n = n_i * np.exp(-phi / VT), n_i * np.exp(phi / VT)
            residual = (phi[2:] - 2 * phi[1:-1] + phi[:-2]
                        + scale * (p - n - doping)[1:-1])
            diagonal = -2 - scale * (p + n)[1:-1] / VT
            step = solve_tridiagonal(diagonal, -residual)
            phi[1:-1] += step
            if np.max(np.abs(step)) < 1e-9:
                break
        else:
            raise RuntimeError("Poisson iteration did not converge")
        p, n = n_i * np.exp(-phi / VT), n_i * np.exp(phi / VT)
        charge0 = q * (p[0] - n[0] - doping[0])
        displacement = eps_s * (phi[0] - phi[1]) / h - charge0 * h / 2
        responses = []
        for mobile in (p, p + n):       # electrons frozen, then following
            rhs = np.zeros(x.size - 2)
            rhs[0] = -1.0
            d_phi = solve_tridiagonal(-2 - scale * mobile[1:-1] / VT, rhs)
            responses.append(eps_s * (1 - d_phi[0]) / h
                             + q * mobile[0] / VT * h / 2)
        rows.append([displacement, *responses, phi[0], p[0], n[0]])
    return np.array(rows).T


energy = np.linspace(-half_gap, half_gap, 2241)
D_it = D_mid * (1 + (energy / E_scale)**2)


def interface_states(phi_s):
    """Charge and quasi-static capacitance of the states, Fermi filling."""
    f = expit((phi_s[:, None] - energy) / VT)
    charge = -q * trapezoid(D_it * f, energy, axis=1)
    capacitance = q * trapezoid(D_it * f * (1 - f), energy, axis=1) / VT
    return charge, capacitance


def series(a, b):
    return a * b / (a + b)


def analyse(V, C_high, C_low, C_oxide):
    """What an experimenter does with the two measured curves."""
    slope = CubicSpline(V, C_high**-2.0)(V, 1)
    apparent = 2 / (q * eps_s * slope)
    factor = (1 - C_low / C_oxide) / (1 - C_high / C_oxide)
    depth = eps_s * (1 / C_high - 1 / C_oxide)
    return depth, apparent, factor


# ---- simulated measurement -------------------------------------------------
psi = np.arange(0, 185) * 0.005
D0, C_D, C_semi, phi_s, p_s, n_s = poisson_sweep(true_doping(x), psi)
Q_it, C_it = interface_states(phi_s)
Q_G = (D0 - Q_it) - (D0 - Q_it)[0]
V = psi + Q_G / C_ox                    # measured from psi = 0
C_HF = series(C_ox, C_D)
C_LF = CubicSpline(V, Q_G)(V, 1)        # definition dQ_G/dV
W, N_app, factor = analyse(V, C_HF, C_LF, C_ox)
N_B = N_app * factor

wide = (psi > 0.099) & (psi < 0.601)
window = (psi > 0.199) & (psi < 0.601)

# Equivalent circuit against the slope of the static gate charge
C_LF_circuit = series(C_ox, C_semi + C_it)
circuit_error = np.max(np.abs(C_LF_circuit / C_LF - 1)[wide])
assert circuit_error < 1e-3

# Band bending recovered by integrating the quasi-static curve
i1, i2 = np.searchsorted(psi, [0.0999, 0.5999])
recovered = CubicSpline(V, 1 - C_LF_circuit / C_ox).integrate(V[i1], V[i2])
assert abs(recovered - (psi[i2] - psi[i1])) < 1e-4

# Depth scale: dopant charge uncovered down to W equals the silicon charge
silicon_charge = D0 + eps_s * VT / decay     # built-in bulk field removed
uncovered = q * N_surface * decay * (1 - np.exp(-W / decay))
depth_charge_error = np.max(np.abs(uncovered / silicon_charge - 1)[window])
assert depth_charge_error < 0.02

# Main result: corrected profile against the doping that was put in
profile_error = np.max(np.abs(N_B / true_doping(W) - 1)[window])
raw_error_min = np.min((N_app / true_doping(W) - 1)[window])
assert profile_error < 0.02
assert raw_error_min > 0.10

# The same capacitor without interface states
V_clean = psi + (D0 - D0[0]) / C_ox
C_LF_clean = CubicSpline(V_clean, D0)(V_clean, 1)
_, N_clean, _ = analyse(V_clean, C_HF, C_LF_clean, C_ox)
clean_difference = np.max(np.abs(N_B / N_clean - 1)[wide])
assert clean_difference < 2e-3

# Size of the stretch error
excess = 1 + C_it / (C_ox + C_D)
assert np.max(np.abs(N_app / N_B / excess - 1)[wide]) < 2e-3


# ---- Debye tail for uniform doping -----------------------------------------
def debye_ratio(u):
    """Corrected profile value divided by the doping, uniform doping."""
    e = np.exp(-u)
    return 1 / (1 / (1 - e) - 2 * e * (u - 1 + e) / (1 - e)**3)


psi_u = -0.05 + 0.005 * np.arange(91)
N_uniform = 3.0e16
D0u, C_Du, _, phi_u, _, _ = poisson_sweep(np.full(x.size, N_uniform), psi_u)
Q_Gu = D0u - interface_states(phi_u)[0]
V_u = psi_u + Q_Gu / C_ox
_, app_u, fac_u = analyse(V_u, series(C_ox, C_Du),
                          CubicSpline(V_u, Q_Gu)(V_u, 1), C_ox)
sel = (psi_u > 0.019) & (psi_u < 0.351)
debye_error = np.max(np.abs(app_u * fac_u / N_uniform
                            / debye_ratio(psi_u / VT) - 1)[sel])
assert debye_error < 5e-3
flat = np.argmin(np.abs(psi_u))
flat_ratio = app_u[flat] * fac_u[flat] / N_uniform
assert abs(flat_ratio - 3) < 0.03

# ---- values at chosen depths -----------------------------------------------
mono = (psi > 0.099) & (psi < 0.701)


def at_depth(values, depth_nm):
    return float(CubicSpline(W[mono], values[mono])(depth_nm * 1e-7))


# Sensitivity to the oxide capacitance at fixed gate voltage
delta = 1e-3
up = analyse(V, C_HF, C_LF, C_ox * (1 + delta))
down = analyse(V, C_HF, C_LF, C_ox * (1 - delta))
sensitivity = (up[1] * up[2] - down[1] * down[2]) / (2 * delta * N_B)
assert np.max(np.abs(sensitivity / (C_it / C_ox) - 1)[wide]) < 5e-3

# ---- interface states that answer the ac signal ----------------------------
sigma, v_th = 1e-16, 1e7                # rough capture data
tau = 1 / (sigma * v_th * p_s)
V100 = at_depth(V, 100)


def finite_frequency(frequency):
    z = 1j * 2 * np.pi * frequency * tau
    C_complex = C_D + C_it * np.log(1 + z) / z
    C_meter = series(C_ox, C_complex).real
    depth, app, fac = analyse(V, C_meter, C_LF, C_ox)
    d = float(CubicSpline(V, depth)(V100))
    value = float(CubicSpline(V, app * fac)(V100))
    return d, value / true_doping(d) - 1


depth_1M, error_1M = finite_frequency(1e6)
depth_1k, error_1k = finite_frequency(1e3)
assert abs(error_1M) < 0.02
assert abs(error_1k) > 0.10

# ---- lateral spread of the flat-band voltage -------------------------------
spread = 0.030
nodes, weights = np.polynomial.hermite.hermgauss(15)
V_patch = np.linspace(V100 - 0.1, V100 + 0.1, 41)
shifted = V_patch[:, None] - np.sqrt(2) * spread * nodes
mean_HF = CubicSpline(V, C_HF)(shifted) @ weights / np.sqrt(np.pi)
mean_LF = CubicSpline(V, C_LF)(shifted) @ weights / np.sqrt(np.pi)
d_p, app_p, fac_p = analyse(V_patch, mean_HF, mean_LF, C_ox)
patch_error = (app_p * fac_p / true_doping(d_p) - 1)[20]
assert abs(patch_error) < 0.03

# ---- strong inversion -------------------------------------------------------
k_inv = np.argmin(np.abs(psi - 0.88))
inversion_error = N_B[k_inv] / true_doping(W[k_inv]) - 1
assert abs(inversion_error) > 0.05

# ---- other neglected effects at 120 nm -------------------------------------
ramp = 0.05                             # V/s
C_LF_120 = at_depth(C_LF, 120)
leak_1pct = 0.01 * (C_ox - C_LF_120) * ramp
tau_slow = at_depth(1 / (sigma * v_th * (p_s + n_s)), 120)
time_per_kT = VT / (1 - C_LF_120 / C_ox) / ramp
V_oxide = at_depth(Q_G, 120) / C_ox
field_ox = V_oxide / t_ox / 1e6
field_si = at_depth(D0, 120) / eps_s / 1e6
barrier, m_ox = 3.1, 0.42               # rough, electron barrier and mass
kappa = lambda s: np.sqrt(2 * m_ox * const.m_e * q
                          * (barrier - V_oxide * s)) / const.hbar
log_T = -2 * quad(kappa, 0, 1)[0] * t_ox * 1e-2 / np.log(10)
N_v = 3e19                              # rough valence-band density
degeneracy = N_surface / (2 * np.sqrt(2) * N_v)
psi100 = at_depth(psi, 100)

# ---- output ------------------------------------------------------------------
print(f"temperature {temperature:.0f} K, kT/q {VT*1e3:.2f} mV, n_i {n_i:.1e} cm^-3")
print(f"oxide {t_ox*1e7:.0f} nm, C_ox {C_ox*1e9:.2f} nF/cm2")
print(f"relative permittivity: Si {eps_s/eps0:.1f}, SiO2 {eps_ox/eps0:.1f}")
print(f"surface doping {N_surface:.2e} cm^-3, decay length {decay*1e7:.0f} nm")
print(f"D_it = D_mid(1+(E/E0)^2): D_mid {D_mid:.1e} /cm2/eV, E0 {E_scale:.2f} eV")
for d in (100, 120, 140):
    print(f"--- depth W = {d} nm")
    print(f"psi {at_depth(psi, d):.4f} V, V from psi=0 {at_depth(V, d):.4f} V")
    print(f"C_HF {at_depth(C_HF, d)*1e9:.3f}, C_LF {at_depth(C_LF, d)*1e9:.3f} nF/cm2")
    print(f"C_D {at_depth(C_D, d)*1e9:.3f}, C_it {at_depth(C_it, d)*1e9:.3f} nF/cm2")
    print(f"1-C_LF/C_ox {1-at_depth(C_LF, d)/C_ox:.4f}, "
          f"1-C_HF/C_ox {1-at_depth(C_HF, d)/C_ox:.4f}")
    print(f"N_app {at_depth(N_app, d):.4e} cm^-3, factor {at_depth(factor, d):.4f}")
    print(f"corrected {at_depth(N_B, d):.4e}, true {true_doping(d*1e-7):.4e} cm^-3")
print("--- tests, largest relative differences")
print(f"C_LF circuit vs charge slope, psi 0.1-0.6 V: {circuit_error:.1e}")
print(f"charge uncovered to W vs silicon charge, 0.2-0.6 V: {depth_charge_error:.1e}")
print(f"corrected vs true doping, psi 0.2-0.6 V: {profile_error*100:.2f} %")
print(f"smallest uncorrected excess, same range: {raw_error_min*100:.1f} %")
print(f"corrected vs state-free capacitor, 0.1-0.6 V: {clean_difference:.1e}")
print(f"Debye-tail formula vs Poisson solution: {debye_error:.1e}")
print(f"corrected/true at flat band, uniform doping: {flat_ratio:.3f}")
print("--- limits and neglected effects")
print(f"capture: sigma {sigma:.0e} cm2, thermal speed {v_th:.0e} cm/s")
print(f"state response time at 100 nm: {at_depth(tau, 100)*1e3:.3f} ms")
print(f"1 MHz at V of 100 nm: depth {depth_1M*1e7:.2f} nm, error {error_1M*100:.2f} %")
print(f"1 kHz at V of 100 nm: depth {depth_1k*1e7:.2f} nm, error {error_1k*100:.1f} %")
print(f"Debye tail at 100 nm psi, 300 K: {(debye_ratio(psi100/VT)-1)*100:.3f} %")
print(f"Debye tail, same psi, 400 K: {(debye_ratio(psi100/VT*0.75)-1)*100:.2f} %")
print(f"flat-band spread {spread*1e3:.0f} mV, error near 100 nm: {patch_error*100:.2f} %")
print(f"inversion psi {psi[k_inv]:.2f} V: n_s/N {n_s[k_inv]/N_surface:.1f}, "
      f"error {inversion_error*100:.0f} %")
print(f"N shift for +1 % C_ox at 120 nm: {at_depth(sensitivity, 120):.3f} %")
print(f"ramp {ramp*1e3:.0f} mV/s, displacement current {C_LF_120*ramp*1e9:.2f} nA/cm2")
print(f"leakage that shifts N by 1 % at 120 nm: {leak_1pct*1e12:.1f} pA/cm2")
print(f"slow capture time {tau_slow*1e3:.1f} ms, sweep time per kT/q {time_per_kT:.2f} s")
print(f"fields at 120 nm: oxide {field_ox:.3f}, silicon {field_si:.4f} MV/cm")
print(f"oxide barrier {barrier:.1f} eV, mass {m_ox:.2f} m_e: log10(T) {log_T:.0f}")
print(f"degeneracy correction N/(2 sqrt2 N_v), N_v {N_v:.0e} cm^-3: {degeneracy:.1e}")
print("checks complete")
```

Printed output:

```
temperature 300 K, kT/q 25.85 mV, n_i 1.0e+10 cm^-3
oxide 20 nm, C_ox 172.66 nF/cm2
relative permittivity: Si 11.7, SiO2 3.9
surface doping 4.00e+16 cm^-3, decay length 300 nm
D_it = D_mid(1+(E/E0)^2): D_mid 3.0e+11 /cm2/eV, E0 0.30 eV
--- depth W = 100 nm
psi 0.2750 V, V from psi=0 0.7298 V
C_HF 64.746, C_LF 83.117 nF/cm2
C_D 103.594, C_it 56.679 nF/cm2
1-C_LF/C_ox 0.5186, 1-C_HF/C_ox 0.6250
N_app 3.4556e+16 cm^-3, factor 0.8298
corrected 2.8673e+16, true 2.8661e+16 cm^-3
--- depth W = 120 nm
psi 0.3692 V, V from psi=0 0.9041 V
C_HF 57.552, C_LF 76.035 nF/cm2
C_D 86.328, C_it 49.541 nF/cm2
1-C_LF/C_ox 0.5596, 1-C_HF/C_ox 0.6667
N_app 3.1941e+16 cm^-3, factor 0.8394
corrected 2.6812e+16, true 2.6813e+16 cm^-3
--- depth W = 140 nm
psi 0.4734 V, V from psi=0 1.0867 V
C_HF 51.797, C_LF 73.072 nF/cm2
C_D 73.996, C_it 52.695 nF/cm2
1-C_LF/C_ox 0.5768, 1-C_HF/C_ox 0.7000
N_app 3.0441e+16 cm^-3, factor 0.8240
corrected 2.5082e+16, true 2.5084e+16 cm^-3
--- tests, largest relative differences
C_LF circuit vs charge slope, psi 0.1-0.6 V: 6.3e-09
charge uncovered to W vs silicon charge, 0.2-0.6 V: 7.3e-04
corrected vs true doping, psi 0.2-0.6 V: 0.57 %
smallest uncorrected excess, same range: 19.1 %
corrected vs state-free capacitor, 0.1-0.6 V: 2.6e-04
Debye-tail formula vs Poisson solution: 2.6e-05
corrected/true at flat band, uniform doping: 3.000
--- limits and neglected effects
capture: sigma 1e-16 cm2, thermal speed 1e+07 cm/s
state response time at 100 nm: 1.041 ms
1 MHz at V of 100 nm: depth 99.99 nm, error -0.16 %
1 kHz at V of 100 nm: depth 88.67 nm, error -55.4 %
Debye tail at 100 nm psi, 300 K: 0.044 %
Debye tail, same psi, 400 K: 0.45 %
flat-band spread 30 mV, error near 100 nm: -0.03 %
inversion psi 0.88 V: n_s/N 38.0, error 58 %
N shift for +1 % C_ox at 120 nm: 0.287 %
ramp 50 mV/s, displacement current 3.80 nA/cm2
leakage that shifts N by 1 % at 120 nm: 48.3 pA/cm2
slow capture time 34.4 ms, sweep time per kT/q 0.92 s
fields at 120 nm: oxide 0.267, silicon 0.0603 MV/cm
oxide barrier 3.1 eV, mass 0.42 m_e: log10(T) -97
degeneracy correction N/(2 sqrt2 N_v), N_v 3e+19 cm^-3: 4.7e-04
checks complete
```
